# Fifty Percent Electron Spin Polarization from Circularly Polarized Light in Bulk GaAs: a program that tests the result

```python
"""
Result under test: positive-helicity light along +z, e = (x + i y)/sqrt(2),
creates electrons at the band edge of unstrained bulk GaAs with
P = (n_up - n_down)/(n_up + n_down) = -1/2, with up along +z.
S: s-like conduction orbital; X, Y, Z: p-like valence orbitals.
j = 3/2: heavy and light holes; j = 1/2: split-off holes.
Weights are in units of |<S|p_x|X>|^2. Energies in eV, lengths in nm.
gamma1, gamma2, gamma3: Luttinger parameters; theta: angle of k to z.
The eight-band model keeps S, X, Y, Z with spin, and tests the simple result.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from sympy import Rational
from sympy.physics.quantum.cg import CG

# Rough typical GaAs parameters at 77 K
gap = 1.51
split_off = 0.34
mass_e = 0.067
kane_energy = 24.0
gamma1, gamma2, gamma3 = 7.0, 2.0, 3.0
permittivity = 13.0
temperature = 77.0
excess = 0.020
photon = gap + excess
intensity = 10.0          # W/cm2 inside the crystal
absorption = 1.0e4        # 1/cm
lifetime = 1.0            # ns
spin_time = 2.0           # ns
spin_time_room = 0.2      # ns
acceptor_holes = 1.0e17   # 1/cm3

hbar2_2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm2

# Angular momentum and spin operators in the basis (X, Y, Z) x (up, down)
one2 = np.eye(2)
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
levi = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[a, b, c], levi[a, c, b] = 1, -1
orbital_L = -1j * levi
L6 = np.array([np.kron(m, one2) for m in orbital_L])
S6 = np.array([np.kron(np.eye(3), s) / 2 for s in pauli])
J6 = L6 + S6
J_squared = sum(m @ m for m in J6)
e_plus = np.array([1, 1j, 0]) / np.sqrt(2)
e_minus = e_plus.conj()
dipole = np.kron(e_plus.reshape(1, 3), one2)
dipole_minus = np.kron(e_minus.reshape(1, 3), one2)

# Momentum matrix for cubic, non-spherical s-like and p-like functions
nodes, node_w = np.polynomial.hermite.hermgauss(12)
xyz = np.array(np.meshgrid(nodes, nodes, nodes, indexing="ij"))
w3 = np.einsum("i,j,k->ijk", node_w, node_w, node_w)
s_poly = 1 + 0.2 * np.sum(xyz**4, axis=0)
grad_s = 0.8 * xyz**3 - xyz * s_poly
p_poly = xyz * (1 + 0.3 * xyz**2)
momentum = np.einsum("ixyz,jxyz,xyz->ij", grad_s, p_poly, w3)
assert abs(momentum[0, 0]) > 0.1
assert np.allclose(momentum, momentum[0, 0] * np.eye(3), atol=1e-10)

# Transition weights: diagonalized angular momentum against Clebsch-Gordan
values, vectors = np.linalg.eigh(J_squared + 0.01 * J6[2])
weights = {}
half = Rational(1, 2)
for two_j in (3, 1):
    for two_m in range(-two_j, two_j + 1, 2):
        j, m = two_j / 2, two_m / 2
        index = np.argmin(abs(values - j * (j + 1) - 0.01 * m))
        amplitude = dipole @ vectors[:, index]
        for row, two_s in enumerate((1, -1)):
            numeric = abs(amplitude[row])**2
            expected = 0.0
            if two_m == two_s - 2:
                coefficient = CG(1, -1, half, two_s * half,
                                 two_j * half, two_m * half).doit()
                expected = float(coefficient**2)
            assert abs(numeric - expected) < 1e-10
            weights[two_j, two_m, two_s] = numeric
heavy_down = weights[3, -3, -1]
light_up = weights[3, -1, 1]
so_up = weights[1, -1, 1]


def polarization(up, down):
    return (up - down) / (up + down)


proj_quartet = (J_squared - 0.75 * np.eye(6)) / 3
rate_quartet = dipole @ proj_quartet @ dipole.conj().T
p_edge = polarization(rate_quartet[0, 0].real, rate_quartet[1, 1].real)
rate_all = dipole @ dipole.conj().T
p_all = polarization(rate_all[0, 0].real, rate_all[1, 1].real)
assert abs(p_edge + 0.5) < 1e-12
assert abs(polarization(light_up, heavy_down) - p_edge) < 1e-10
assert abs(p_all) < 1e-12

# Directions of k over the sphere
cosines, cos_w = np.polynomial.legendre.leggauss(16)
phis = (np.arange(16) + 0.5) * 2 * np.pi / 16
cos_t, phi = [g.ravel() for g in np.meshgrid(cosines, phis, indexing="ij")]
sin_t = np.sqrt(1 - cos_t**2)
directions = np.stack([sin_t * np.cos(phi), sin_t * np.sin(phi), cos_t], 1)
direction_w = np.repeat(cos_w / 2, 16) / 16

# Holes quantized along k: rates and spin for every direction
branch_average = {}
for branch in ("heavy", "light"):
    numbers, spins = [], []
    for n in directions:
        helicity = np.einsum("i,iab->ab", n, J6)
        proj = (helicity @ helicity - 0.25 * np.eye(6)) / 2
        if branch == "light":
            proj = proj_quartet - proj
        rate = dipole @ proj @ dipole.conj().T
        numbers.append(np.trace(rate).real)
        spins.append([np.trace(rate @ s).real for s in pauli])
    numbers, spins = np.array(numbers), np.array(spins)
    if branch == "heavy":
        n_formula, s_formula = (1 + cos_t**2) / 2, -cos_t**2
    else:
        n_formula, s_formula = 5 / 6 - cos_t**2 / 2, -2 / 3 + cos_t**2
    assert np.allclose(numbers, n_formula, atol=1e-12)
    assert np.allclose(spins[:, 2], s_formula, atol=1e-12)
    mean_n, mean_s = direction_w @ numbers, direction_w @ spins
    assert np.allclose(mean_s[:2], 0, atol=1e-12)
    assert abs(mean_s[2] / mean_n + 0.5) < 1e-12
    branch_average[branch] = (mean_n, mean_s[2])

# Eight-band model
spin_orbit = np.zeros((8, 8), complex)
spin_orbit[2:, 2:] = split_off / 3 * (
    2 * sum(l @ s for l, s in zip(L6, S6)) - np.eye(6))
spin_z8 = np.kron(np.eye(4), pauli[2])


def hamiltonian(k, g2=gamma2, g3=gamma3, strain=0.0):
    """Eight-band matrix; strain is the heavy-light splitting at k = 0."""
    r1 = gamma1 - kane_energy / (3 * gap)
    r2 = g2 - kane_energy / (6 * gap)
    r3 = g3 - kane_energy / (6 * gap)
    remote = 1 / mass_e - kane_energy / 3 * (2 / gap + 1 / (gap + split_off))
    k2 = np.sum(k**2, axis=-1)
    orb = np.zeros(k.shape[:-1] + (4, 4), complex)
    orb[..., 0, 0] = gap + hbar2_2m * remote * k2
    shift = 1.5 * strain * np.array([1 / 3, 1 / 3, -2 / 3])
    for a in range(3):
        coupling = 1j * np.sqrt(kane_energy * hbar2_2m) * k[..., a]
        orb[..., 0, a + 1] = coupling
        orb[..., a + 1, 0] = coupling.conj()
        for b in range(3):
            if a == b:
                orb[..., a + 1, a + 1] = shift[a] - hbar2_2m * (
                    (r1 - 2 * r2) * k2 + 6 * r2 * k[..., a]**2)
            else:
                orb[..., a + 1, b + 1] = (
                    -6 * hbar2_2m * r3 * k[..., a] * k[..., b])
    full = np.einsum("...ab,st->...asbt", orb, one2)
    return full.reshape(k.shape[:-1] + (8, 8)) + spin_orbit


def eight_band(photon_energy, **options):
    """Spin polarization in total, from heavy holes and from light holes."""
    totals = []
    for band in (4, 2):
        low, high = np.zeros(len(directions)), np.full(len(directions), 0.9)
        for _ in range(45):
            middle = (low + high) / 2
            energy = np.linalg.eigvalsh(
                hamiltonian(middle[:, None] * directions, **options))
            above = energy[:, 6] - energy[:, band] > photon_energy
            high = np.where(above, middle, high)
            low = np.where(above, low, middle)
        k_size = (low + high) / 2
        k = k_size[:, None] * directions
        _, vec = np.linalg.eigh(hamiltonian(k, **options))
        # The matrix is quadratic in k, so this difference is exact
        velocity = np.array([(hamiltonian(k + u, **options)
                              - hamiltonian(k - u, **options)) / 2
                             for u in np.eye(3)])
        cond, val = vec[:, :, 6:8], vec[:, :, band:band + 2]
        radial = np.einsum("ni,inab->nab", directions, velocity)
        slope = (np.einsum("nac,nab,nbc->n", cond.conj(), radial, cond)
                 - np.einsum("nac,nab,nbc->n", val.conj(), radial, val)).real
        slope /= 2
        reached = k_size > 1e-9
        states = np.where(reached, k_size**2 / np.where(reached, slope, 1), 0)
        light = np.einsum("i,inab->nab", e_plus, velocity)
        cond_dag = cond.conj().transpose(0, 2, 1)
        final = cond @ (cond_dag @ light @ val)
        number = np.sum(abs(final)**2, axis=(1, 2))
        spin = np.einsum("nac,ab,nbc->n", final.conj(), spin_z8, final).real
        totals.append([np.sum(direction_w * states * number),
                       np.sum(direction_w * states * spin)])
    (nh, sh), (nl, sl) = totals
    return ((sh + sl) / (nh + nl), sh / nh if nh > 0 else np.nan,
            sl / nl if nl > 0 else np.nan)


# Masses and helicity of the heavy holes in the spherical case
gamma_mean = (2 * gamma2 + 3 * gamma3) / 5
mass_hh = 1 / (gamma1 - 2 * gamma_mean)
mass_lh = 1 / (gamma1 + 2 * gamma_mean)
unit = np.array([0.36, 0.48, 0.80])
small_k = 0.005
levels = np.linalg.eigvalsh(
    hamiltonian(small_k * unit, g2=gamma_mean, g3=gamma_mean))
kinetic = hbar2_2m * small_k**2
assert abs((levels[6] - gap) / kinetic * mass_e - 1) < 0.01
assert abs(-levels[4] / kinetic * mass_hh - 1) < 0.01
assert abs(-levels[2] / kinetic * mass_lh - 1) < 0.01
_, vec = np.linalg.eigh(
    hamiltonian(0.15 * unit, g2=gamma_mean, g3=gamma_mean))
helicity = np.einsum("i,iab->ab", unit, J6)
proj_heavy = (helicity @ helicity - 0.25 * np.eye(6)) / 2
heavy_vec = vec[2:, 4:6]
overlap = np.trace(heavy_vec.conj().T @ proj_heavy @ heavy_vec).real
assert abs(overlap - 2) < 1e-8

# Warped bands at the edge, finite excess energy, and strain
near_edge = eight_band(gap + 5e-5)
assert np.allclose(near_edge, -0.5, atol=5e-4)
at_photon = eight_band(photon)
assert abs(at_photon[0] + 0.5) < 0.05
larger_excess = 0.140
at_larger = eight_band(gap + larger_excess)
small_strain = 0.002
at_strain = eight_band(photon, strain=small_strain)
large_strain = 0.010
heavy_only = eight_band(gap - large_strain / 2 + 1e-4, strain=large_strain)
assert heavy_only[0] < -0.98

# Worked example: spherical parabolic bands
reduced_hh = 1 / (1 / mass_e + 1 / mass_hh)
reduced_lh = 1 / (1 / mass_e + 1 / mass_lh)
k_hh = np.sqrt(reduced_hh * excess / hbar2_2m)
k_lh = np.sqrt(reduced_lh * excess / hbar2_2m)
dos_hh, dos_lh = reduced_hh**1.5, reduced_lh**1.5
made_hh = dos_hh * branch_average["heavy"][0]
made_lh = dos_lh * branch_average["light"][0]
share_hh = made_hh / (made_hh + made_lh)
p_created = (dos_hh * branch_average["heavy"][1]
             + dos_lh * branch_average["light"][1]) / (made_hh + made_lh)
assert abs(p_created + 0.5) < 1e-12
p_mistaken = polarization(light_up * dos_lh, heavy_down * dos_hh)
assert abs(p_mistaken + 0.5) > 0.1

wavelength = const.h * const.c / (photon * const.e) * 1e9
generation = absorption * intensity / (photon * const.e)   # 1/(cm3 s)
gen_up = generation * (1 + p_created) / 2
gen_down = generation * (1 - p_created) / 2
density = generation * lifetime * 1e-9
p_steady = p_created / (1 + lifetime / spin_time)
p_room = p_created / (1 + lifetime / spin_time_room)


def integrated_polarization(relaxation):
    def change(_, n):
        flip = (n[0] - n[1]) / (2 * relaxation)
        return [gen_up / generation - n[0] / lifetime - flip,
                gen_down / generation - n[1] / lifetime + flip]
    end = solve_ivp(change, (0, 30 * lifetime), [0, 0],
                    rtol=1e-9, atol=1e-12).y[:, -1]
    assert abs(end.sum() / lifetime - 1) < 1e-6
    return polarization(*end)


assert abs(integrated_polarization(spin_time) - p_steady) < 1e-6
assert abs(integrated_polarization(spin_time_room) - p_room) < 1e-6
n_up, n_down = density * (1 + p_steady) / 2, density * (1 - p_steady) / 2

# Luminescence along +z from polarized electrons and unpolarized holes
electron_state = np.diag([n_up, n_down]) / density
emitted = [np.trace(electron_state @ d @ proj_quartet @ d.conj().T).real
           for d in (dipole, dipole_minus)]
p_light = polarization(*emitted)
assert abs(p_light + p_steady / 2) < 1e-12

# Sizes of neglected effects
thermal = const.k * temperature
band_states = 2 * (const.m_e * thermal / (2 * np.pi * const.hbar**2))**1.5
states_c = band_states * mass_e**1.5 * 1e-6
states_v = band_states * (mass_hh**1.5 + mass_lh**1.5) * 1e-6
rydberg = const.value("Rydberg constant times hc in eV")
binding = rydberg * reduced_hh / permittivity**2
assert density / states_c < 0.1 and density / acceptor_holes < 0.1

print(f"Gap (rough input): {gap:.2f} eV")
print(f"Split-off energy (rough input): {split_off:.2f} eV")
print(f"Electron mass (rough input): {mass_e:.3f} m0")
print(f"Kane energy (rough input): {kane_energy:.1f} eV")
print(f"Luttinger gammas (rough): {gamma1:.1f}, {gamma2:.1f}, {gamma3:.1f}")
print(f"Relative permittivity (rough input): {permittivity:.1f}")
print(f"Temperature: {temperature:.0f} K")
print(f"Intensity inside crystal: {intensity:.1f} W/cm2")
print(f"Absorption coefficient (rough): {absorption:.1e} 1/cm")
print(f"Electron lifetime (rough): {lifetime:.1f} ns")
print(f"Spin relaxation time, 77 K (rough): {spin_time:.1f} ns")
print(f"Spin relaxation time, 300 K (rough): {spin_time_room:.1f} ns")
print(f"Background hole density: {acceptor_holes:.1e} 1/cm3")
print(f"Weight heavy hole to down: {heavy_down:.4f}")
print(f"Weight light hole to up: {light_up:.4f}")
print(f"Weight split-off to up: {so_up:.4f}")
print(f"P at k=0, heavy and light holes: {p_edge:.4f}")
print(f"P with split-off equally weighted: {abs(p_all):.4f}")
for name, (number, spin) in branch_average.items():
    print(f"Angle average, {name}: N = {number:.4f}, Sz = {spin:.4f}")
print(f"Photon energy: {photon:.3f} eV = {wavelength:.1f} nm")
print(f"Excess over gap: {excess * 1e3:.1f} meV")
print(f"Heavy, light hole mass: {mass_hh:.3f}, {mass_lh:.3f} m0")
print(f"Reduced mass heavy, light: {reduced_hh:.4f}, {reduced_lh:.4f} m0")
print(f"Wave number heavy, light: {k_hh:.3f}, {k_lh:.3f} 1/nm")
print(f"Electron energy from heavy: {excess*reduced_hh/mass_e*1e3:.1f} meV")
print(f"Electron energy from light: {excess*reduced_lh/mass_e*1e3:.1f} meV")
print(f"Density-of-states ratio heavy/light: {dos_hh / dos_lh:.3f}")
print(f"Share of electrons from heavy holes: {share_hh:.3f}")
print(f"P at creation, both branches: {p_created:.4f}")
print(f"Mistaken P, z-quantized weighting: {p_mistaken:.3f}")
print(f"Creation rate, total: {generation:.3e} 1/(cm3 s)")
print(f"Creation rate up, down: {gen_up:.3e}, {gen_down:.3e} 1/(cm3 s)")
print(f"Steady electron density: {density:.3e} 1/cm3")
print(f"Steady density up, down: {n_up:.3e}, {n_down:.3e} 1/cm3")
print(f"Steady P at 77 K: {p_steady:.4f}")
print(f"Circular polarization of luminescence: {p_light:.4f}")
print(f"Steady P with 300 K spin relaxation: {p_room:.4f}")
print(f"Eight-band P, 0.05 meV excess: {near_edge[0]:.5f}")
print(f"Eight-band P, {excess*1e3:.0f} meV excess: {at_photon[0]:.4f}")
print(f"  heavy, light alone: {at_photon[1]:.4f}, {at_photon[2]:.4f}")
print(f"Eight-band P, {larger_excess*1e3:.0f} meV excess: {at_larger[0]:.4f}")
print(f"Eight-band P, {excess*1e3:.0f} meV excess, "
      f"{small_strain*1e3:.0f} meV strain splitting: {at_strain[0]:.4f}")
print(f"Eight-band P, heavy edge only, {large_strain*1e3:.0f} meV "
      f"strain splitting: {heavy_only[0]:.4f}")
print(f"Thermal energy at 77 K: {thermal / const.e * 1e3:.2f} meV")
print(f"Electron density / band states: {density / states_c:.4f}")
print(f"Hole density / band states: {acceptor_holes / states_v:.4f}")
print(f"Electron density / hole density: {density / acceptor_holes:.4f}")
print(f"Hydrogenic exciton binding: {binding * 1e3:.2f} meV")
print("OK")
```

It prints:

```
Gap (rough input): 1.51 eV
Split-off energy (rough input): 0.34 eV
Electron mass (rough input): 0.067 m0
Kane energy (rough input): 24.0 eV
Luttinger gammas (rough): 7.0, 2.0, 3.0
Relative permittivity (rough input): 13.0
Temperature: 77 K
Intensity inside crystal: 10.0 W/cm2
Absorption coefficient (rough): 1.0e+04 1/cm
Electron lifetime (rough): 1.0 ns
Spin relaxation time, 77 K (rough): 2.0 ns
Spin relaxation time, 300 K (rough): 0.2 ns
Background hole density: 1.0e+17 1/cm3
Weight heavy hole to down: 1.0000
Weight light hole to up: 0.3333
Weight split-off to up: 0.6667
P at k=0, heavy and light holes: -0.5000
P with split-off equally weighted: 0.0000
Angle average, heavy: N = 0.6667, Sz = -0.3333
Angle average, light: N = 0.6667, Sz = -0.3333
Photon energy: 1.530 eV = 810.4 nm
Excess over gap: 20.0 meV
Heavy, light hole mass: 0.556, 0.082 m0
Reduced mass heavy, light: 0.0598, 0.0369 m0
Wave number heavy, light: 0.177, 0.139 1/nm
Electron energy from heavy: 17.8 meV
Electron energy from light: 11.0 meV
Density-of-states ratio heavy/light: 2.065
Share of electrons from heavy holes: 0.674
P at creation, both branches: -0.5000
Mistaken P, z-quantized weighting: -0.722
Creation rate, total: 4.079e+23 1/(cm3 s)
Creation rate up, down: 1.020e+23, 3.060e+23 1/(cm3 s)
Steady electron density: 4.079e+14 1/cm3
Steady density up, down: 1.360e+14, 2.720e+14 1/cm3
Steady P at 77 K: -0.3333
Circular polarization of luminescence: 0.1667
Steady P with 300 K spin relaxation: -0.0833
Eight-band P, 0.05 meV excess: -0.50000
Eight-band P, 20 meV excess: -0.4997
  heavy, light alone: -0.4999, -0.4993
Eight-band P, 140 meV excess: -0.4865
Eight-band P, 20 meV excess, 2 meV strain splitting: -0.5128
Eight-band P, heavy edge only, 10 meV strain splitting: -1.0000
Thermal energy at 77 K: 6.64 meV
Electron density / band states: 0.0072
Hole density / band states: 0.0700
Electron density / hole density: 0.0041
Hydrogenic exciton binding: 4.81 meV
OK
```
